# Radiation and gas conduction between a hot wafer and a plate: a program that tests the result

```python
"""
Result under test: near T = 1300 K the linearised radiative coefficient
between black parallel surfaces, h_r = 4 sigma T^3, is about 500 W/(m2 K),
ten times the conduction coefficient h_c = k/d of a stagnant gas layer with
k = 0.5 W/(m K) and d = 1 cm.
Symbols: sigma Stefan-Boltzmann constant, T mean temperature, k gas
conductivity, d gap. The model assumes a small temperature difference,
a transparent gas and hot surroundings; departures from the first and the
last of these are sized below.
All material data are rough typical values for hydrogen and silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

sigma = const.sigma
planck, light, boltz = const.h, const.c, const.k

# Inputs
T_mean, delta_T = 1300.0, 20.0
T_hot, T_cool = T_mean + delta_T / 2, T_mean - delta_T / 2
k_gas, gap = 0.5, 0.01
T_cold = 300.0
k_exponent = 0.7             # rough: k proportional to T**0.7
emis_wafer, emis_plate = 0.7, 0.85
radius = 0.10
pressure = const.atm
molar_mass, cp_gas, viscosity = 2.016e-3, 15500.0, 2.4e-5
molecule_diameter = 0.27e-9
gas_speed = 0.3
wafer_thickness, k_silicon = 0.775e-3, 25.0

# Main formulae
h_rad = 4 * sigma * T_mean**3
h_cond = k_gas / gap
ratio = h_rad / h_cond
assert abs(h_rad / 500 - 1) < 0.01
assert abs(ratio / 10 - 1) < 0.01

# Black-body emission by explicit summation over modes of a periodic box.
# The omitted zero mode makes the sum low by about 0.15 percent.
spacing = 0.5                # h c / (box side * k_B T)
n = np.arange(-60, 61)
n2 = n**2
x = spacing * np.sqrt(n2[:, None, None] + n2[None, :, None]
                      + n2[None, None, :])
x = x[x > 0]
box_side = planck * light / (spacing * boltz * T_mean)
energy_density = 2 * boltz * T_mean * np.sum(x / np.expm1(x)) / box_side**3
mode_flux = light * energy_density / 4
black_flux = sigma * T_mean**4
assert abs(mode_flux / black_flux - 1) < 0.003


def spectral_flux(T):
    """Emission from quadrature over frequency, in units of 1e14 Hz."""
    def integrand(f):
        nu = f * 1e14
        return (2 * np.pi * planck * nu**3 / light**2
                / np.expm1(planck * nu / (boltz * T)) * 1e14)
    return quad(integrand, 1e-6, 12.0, epsabs=1e-6, epsrel=1e-10,
                limit=200)[0]


def numerical_h(T):
    return (spectral_flux(T + 5) - spectral_flux(T - 5)) / 10


# Central differencing has a relative error of order (5/T)^2.
assert abs(numerical_h(T_mean) / h_rad - 1) < 1e-4
sigma_formula = 2 * np.pi**5 * boltz**4 / (15 * planck**3 * light**2)
assert abs(sigma_formula * T_mean**4 / spectral_flux(T_mean) - 1) < 1e-7

# Finite-difference flux between the two surfaces
linear_correction = (delta_T / (2 * T_mean))**2
q_rad = h_rad * delta_T * (1 + linear_correction)
q_spectral = spectral_flux(T_hot) - spectral_flux(T_cool)
assert abs(q_rad / q_spectral - 1) < 1e-6
q_cond = h_cond * delta_T

# Crossover gap and temperatures
gap_cross = k_gas / h_rad
assert abs(k_gas * delta_T / q_spectral / gap_cross - 1) < 1e-4
T_cross = (k_gas / (4 * sigma * gap))**(1 / 3)
T_cross_var = T_mean * ratio**(-1 / (3 - k_exponent))
root_const = brentq(lambda T: numerical_h(T) - h_cond, 300, 1300)
root_var = brentq(lambda T: numerical_h(T)
                  - h_cond * (T / T_mean)**k_exponent, 300, 1300)
assert abs(root_const / T_cross - 1) < 1e-3
assert abs(root_var / T_cross_var - 1) < 1e-3

# Cold wall: secant radiation coefficient and temperature-averaged k
h_rad_cold = sigma * (T_mean + T_cold) * (T_mean**2 + T_cold**2)
h_spec_cold = ((spectral_flux(T_mean) - spectral_flux(T_cold))
               / (T_mean - T_cold))
assert abs(h_rad_cold / h_spec_cold - 1) < 1e-6
p = k_exponent + 1
k_average = (k_gas * (T_mean**p - T_cold**p)
             / (p * T_mean**k_exponent * (T_mean - T_cold)))
q_cold = k_average * (T_mean - T_cold) / gap
profile = solve_ivp(
    lambda pos, T: -q_cold / (k_gas * (T / T_mean)**k_exponent),
    (0, gap), [T_mean], rtol=1e-9, atol=1e-8)
assert profile.success and abs(profile.y[0, -1] - T_cold) < 0.01
h_cond_cold = k_average / gap

# Grey surfaces: formula against the solved radiosity balance
grey_factor = 1 / (1 / emis_wafer + 1 / emis_plate - 1)
balance = np.array([[1, -(1 - emis_plate)], [-(1 - emis_wafer), 1]])
emission = np.array([emis_plate * sigma * T_hot**4,
                     emis_wafer * sigma * T_cool**4])
radiosity = np.linalg.solve(balance, emission)
assert abs((radiosity[0] - radiosity[1]) / (grey_factor * q_rad) - 1) < 1e-9

# Edge loss: diffuse rays from one disc towards an equal disc
rng = np.random.default_rng(12)


def ray_loss(gap_over_radius, count=1000000):
    start = np.sqrt(rng.random(count))
    u = rng.random(count)
    shift = gap_over_radius * np.sqrt(u / (1 - u))
    angle = 2 * np.pi * rng.random(count)
    landing2 = start**2 + shift**2 + 2 * start * shift * np.cos(angle)
    return np.mean(landing2 > 1)


edge_estimate = gap / radius
edge_loss = ray_loss(edge_estimate)
# The estimate is leading order in gap/radius; sampling adds about 1 percent.
assert abs(edge_loss / edge_estimate - 1) < 0.08
assert abs(ray_loss(0.02) / 0.02 - 1) < 0.04
q_edge = edge_loss * sigma * (T_mean**4 - T_cold**4)

# Gas transport and cold inflow
density = pressure * molar_mass / (const.R * T_mean)
diffusivity = k_gas / (density * cp_gas)
warm_time = gap**2 / (np.pi**2 * diffusivity)
warm_length = gas_speed * warm_time
q_inflow = (density * cp_gas * gas_speed * gap
            * (T_mean - T_cold) / (2 * radius))
nodes = 199
step = 1 / (nodes + 1)
laplace = (2 * np.eye(nodes) - np.eye(nodes, k=1)
           - np.eye(nodes, k=-1)) / step**2
values, vectors = np.linalg.eigh(laplace)
scaled_time = 2 * warm_time * diffusivity / gap**2
deficit = vectors @ (np.exp(-values * scaled_time)
                     * (vectors.T @ np.ones(nodes)))
mean_deficit = np.sum(deficit) * step
assert abs(mean_deficit / (8 / np.pi**2 * np.exp(-2)) - 1) < 1e-3

# Buoyant flow in a side-heated slot, speed in units of diffusivity/gap
rayleigh = (const.g * delta_T * gap**3
            / (T_mean * (viscosity / density) * diffusivity))
s = np.arange(1, nodes + 1) * step - 0.5
slot_speed = np.max(np.linalg.solve(laplace, rayleigh * s))
slot_formula = rayleigh / (72 * np.sqrt(3))
assert abs(slot_speed / slot_formula - 1) < 1e-3

# Mean free path, with the relative-speed factor tested by sampling
v1 = rng.normal(size=(400000, 3))
v2 = rng.normal(size=(400000, 3))
speed_ratio = (np.mean(np.linalg.norm(v1 - v2, axis=1))
               / np.mean(np.linalg.norm(v1, axis=1)))
assert abs(speed_ratio / np.sqrt(2) - 1) < 0.005
free_path = (boltz * T_mean
             / (np.sqrt(2) * np.pi * molecule_diameter**2 * pressure))
thermal_wave = planck * light / (boltz * T_mean)
wafer_drop = (q_rad + q_cond) * wafer_thickness / k_silicon

print(f"Stefan-Boltzmann constant: {sigma:.6e} W/(m2 K4)")
print(f"mean temperature: {T_mean:.0f} K")
print(f"surface temperatures: {T_hot:.0f} and {T_cool:.0f} K")
print(f"gas conductivity: {k_gas:.2f} W/(m K)")
print(f"gap: {gap*100:.1f} cm")
print(f"black emission at mean T: {black_flux/1000:.2f} kW/m2")
print(f"mode-sum emission / sigma T^4: {mode_flux/black_flux:.5f}")
print(f"radiative coefficient: {h_rad:.1f} W/(m2 K)")
print(f"conduction coefficient: {h_cond:.1f} W/(m2 K)")
print(f"radiation / conduction: {ratio:.2f}")
print(f"radiative flux: {q_rad/1000:.3f} kW/m2")
print(f"conductive flux: {q_cond/1000:.3f} kW/m2")
print(f"relative linearisation correction: {linear_correction:.2e}")
print(f"crossover gap at mean T: {gap_cross*1000:.3f} mm")
print(f"crossover T, constant k: {T_cross:.0f} K")
print(f"rough exponent of k with T: {k_exponent:.1f}")
print(f"crossover T, variable k: {T_cross_var:.0f} K")
print(f"cold-wall temperature: {T_cold:.0f} K")
print(f"cold-wall radiative coefficient: {h_rad_cold:.1f} W/(m2 K)")
print(f"cold-wall average k: {k_average:.3f} W/(m K)")
print(f"cold-wall conduction coefficient: {h_cond_cold:.1f} W/(m2 K)")
print(f"cold-wall ratio: {h_rad_cold/h_cond_cold:.2f}")
print(f"rough emissivities, wafer, plate: {emis_wafer}, {emis_plate}")
print(f"grey exchange factor: {grey_factor:.3f}")
print(f"grey radiative coefficient: {grey_factor*h_rad:.0f} W/(m2 K)")
print(f"grey ratio: {grey_factor*ratio:.2f}")
print(f"wafer radius: {radius*1000:.0f} mm")
print(f"edge loss, estimate d/R: {edge_estimate:.3f}")
print(f"edge loss, sampled rays: {edge_loss:.3f}")
print(f"edge flux to cold surroundings: {q_edge/1000:.1f} kW/m2")
print(f"gas pressure: {pressure/const.torr:.0f} Torr")
print(f"rough gas heat capacity: {cp_gas:.0f} J/(kg K)")
print(f"rough gas viscosity: {viscosity:.1e} Pa s")
print(f"gas density: {density:.4f} kg/m3")
print(f"gas thermal diffusivity: {diffusivity*1e4:.1f} cm2/s")
print(f"gas speed once heated to mean T: {gas_speed:.1f} m/s")
print(f"gas warming time: {warm_time*1000:.2f} ms")
print(f"gas warming length, no conduction along flow: {warm_length*1000:.2f} mm")
print(f"heat uptake of cold inflow: {q_inflow/1000:.2f} kW/m2")
print(f"Rayleigh number: {rayleigh:.3f} (dimensionless)")
print(f"slot speed * gap / diffusivity: {slot_speed:.1e}")
print(f"rough molecule diameter: {molecule_diameter*1e9:.2f} nm")
print(f"mean free path: {free_path*1e6:.2f} um")
print(f"mean free path / gap: {free_path/gap:.1e}")
print(f"thermal wavelength hc/(k_B T): {thermal_wave*1e6:.1f} um")
print(f"wafer thickness: {wafer_thickness*1000:.3f} mm")
print(f"rough silicon conductivity: {k_silicon:.0f} W/(m K)")
print(f"temperature drop in wafer: {wafer_drop:.2f} K")
print("finished without a failed check")
```

Printed output:

```
Stefan-Boltzmann constant: 5.670374e-08 W/(m2 K4)
mean temperature: 1300 K
surface temperatures: 1310 and 1290 K
gas conductivity: 0.50 W/(m K)
gap: 1.0 cm
black emission at mean T: 161.95 kW/m2
mode-sum emission / sigma T^4: 0.99857
radiative coefficient: 498.3 W/(m2 K)
conduction coefficient: 50.0 W/(m2 K)
radiation / conduction: 9.97
radiative flux: 9.967 kW/m2
conductive flux: 1.000 kW/m2
relative linearisation correction: 5.92e-05
crossover gap at mean T: 1.003 mm
crossover T, constant k: 604 K
rough exponent of k with T: 0.7
crossover T, variable k: 478 K
cold-wall temperature: 300 K
cold-wall radiative coefficient: 161.5 W/(m2 K)
cold-wall average k: 0.351 W/(m K)
cold-wall conduction coefficient: 35.1 W/(m2 K)
cold-wall ratio: 4.60
rough emissivities, wafer, plate: 0.7, 0.85
grey exchange factor: 0.623
grey radiative coefficient: 310 W/(m2 K)
grey ratio: 6.21
wafer radius: 100 mm
edge loss, estimate d/R: 0.100
edge loss, sampled rays: 0.095
edge flux to cold surroundings: 15.4 kW/m2
gas pressure: 760 Torr
rough gas heat capacity: 15500 J/(kg K)
rough gas viscosity: 2.4e-05 Pa s
gas density: 0.0189 kg/m3
gas thermal diffusivity: 17.1 cm2/s
gas speed once heated to mean T: 0.3 m/s
gas warming time: 5.94 ms
gas warming length, no conduction along flow: 1.78 mm
heat uptake of cold inflow: 4.39 kW/m2
Rayleigh number: 0.070 (dimensionless)
slot speed * gap / diffusivity: 5.6e-04
rough molecule diameter: 0.27 nm
mean free path: 0.55 um
mean free path / gap: 5.5e-05
thermal wavelength hc/(k_B T): 11.1 um
wafer thickness: 0.775 mm
rough silicon conductivity: 25 W/(m K)
temperature drop in wafer: 0.34 K
finished without a failed check
```
